# Newns-Anderson chemisorption energy as a phase integral: branch, split-off states, double counting: verification in Python

```python
"""Chemisorption energy of the Newns-Anderson model in mean field.

Result under test (n0 = 1 electron on the free atom):
  dE = sum_spin F(eps_spin) + E_F - eps_a - U*n_up*n_down
  F(eps) = (1/pi) * integral up to E_F of phi(E),  phi = arg D - pi
  D(E) = E - eps - Lambda(E) + i*Delta(E),  0 <= arg D <= pi
eps_spin = eps_a + U*n_(other spin); Delta, Lambda: width and shift functions.
Metal: semi-infinite chain, band from -W to W, adsorbate coupled by V to its end.
A bound state E0 below the band adds E0 + W to F. All energies are in eV.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

W, EF, EPS, U, V0 = 4.0, -2.0, -5.0, 6.0, 1.5
NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)
KF = np.arccos(-EF / W)


def width_shift(E, V):
    """Delta and Lambda inside the band."""
    d0 = 2 * V**2 / W
    return d0 * np.sqrt(1 - (E / W)**2), d0 * E / W


def shift_below(E, V):
    """Lambda below the band."""
    return 2 * V**2 / W**2 * (E + np.sqrt(E * E - W * W))


def split_off(eps, V):
    """Energy and adsorbate weight of a state below the band, or None."""
    d0 = 2 * V**2 / W
    if -W - eps + d0 <= 0:
        return None
    low = -W - abs(eps) - d0 - 1
    E0 = brentq(lambda E: E - eps - shift_below(E, V), low, -W, xtol=1e-14)
    slope = d0 / W * (1 - abs(E0) / np.sqrt(E0 * E0 - W * W))
    return E0, 1 / (1 - slope)


def channel(eps, V):
    """Phase integral and occupation for one spin."""
    k = KF * (NODES + 1) / 2
    w = KF / 2 * WEIGHTS * W * np.sin(k)
    E = -W * np.cos(k)
    delta, lam = width_shift(E, V)
    real = E - eps - lam
    band = w @ (np.arctan2(delta, real) - np.pi) / np.pi
    # Where the principal value jumps, this node sum is good to about 0.01 eV
    naive = w @ np.arctan(delta / real) / np.pi
    n_band = w @ (delta / (real**2 + delta**2)) / np.pi
    state = split_off(eps, V)
    extra, Z = (state[0] + W, state[1]) if state else (0.0, 0.0)
    dF, lF = width_shift(EF, V)
    dN = 1 - np.arctan2(dF, EF - eps - lF) / np.pi
    return dict(F=band + extra, band=band, extra=extra, naive=naive,
                n=n_band + Z, Z=Z, state=state, dN=dN)


def energy(n_up, n_dn, V):
    """Chemisorption energy as a functional of the two occupations."""
    return (channel(EPS + U * n_dn, V)["F"] + channel(EPS + U * n_up, V)["F"]
            + EF - EPS - U * n_up * n_dn)


def polarized(V):
    """Self-consistent spin-polarized occupations."""
    up, dn = 1.0, 0.0
    for _ in range(2000):
        new_up = channel(EPS + U * dn, V)["n"]
        new_dn = channel(EPS + U * up, V)["n"]
        change = max(abs(new_up - up), abs(new_dn - dn))
        up, dn = (up + new_up) / 2, (dn + new_dn) / 2
        if change < 1e-12:
            return up, dn
    raise RuntimeError("self-consistency not reached")


def chain(N, eps, V):
    """Diagonal and off-diagonal of adsorbate plus N metal sites."""
    diag = np.zeros(N + 1)
    diag[0] = eps
    hop = np.full(N, -W / 2)
    hop[0] = V
    return diag, hop


def clean_levels(N):
    return eigh_tridiagonal(np.zeros(N), np.full(N - 1, -W / 2),
                            eigvals_only=True)


def extrapolate(a, b, c):
    """Limit from sizes N, 2N, 4N; removes the 1/N and 1/N^2 terms."""
    return (a - 6 * b + 8 * c) / 3


def chain_hf(N, extra_up, extra_dn, n_up, n_dn):
    """Finite chain at fixed mean electron number; energy = direct <H>.

    Whole numbers per spin give one determinant. An extra of 0.5 half-fills
    the top level of that spin, which is an ensemble.
    """
    def one_spin(n_other, extra):
        diag, hop = chain(N, EPS + U * n_other, V0)
        _, C = eigh_tridiagonal(diag, hop)
        count = N // 3 + extra
        occ = np.clip(count - np.arange(N + 1), 0, 1)
        n_a = C[0]**2 @ occ
        return n_a, EPS * n_a + 2 * hop @ ((C[:-1] * C[1:]) @ occ)
    for _ in range(30):
        a, e_a = one_spin(n_dn, extra_up)
        b, e_b = one_spin(n_up, extra_dn)
        change = max(abs(a - n_up), abs(b - n_dn))
        n_up, n_dn = 0.6 * n_up + 0.4 * a, 0.6 * n_dn + 0.4 * b
        if change < 1e-6:
            break
    return e_a + e_b + U * a * b - 2 * clean_levels(N)[:N // 3].sum() - EPS


# Shift function from its principal-value definition, in and below the band
pv = quad(lambda x: width_shift(x, V0)[0], -W, W, weight="cauchy", wvar=1.3)[0]
assert abs(-pv / np.pi - width_shift(1.3, V0)[1]) < 1e-6
out = quad(lambda x: width_shift(x, V0)[0] / (-5 - x), -W, W)[0] / np.pi
assert abs(out - shift_below(-5.0, V0)) < 1e-6

# Level counting: the phase must reproduce the ordinal number of each level
count_error = 0.0
for eps, V in [(-5, 1.5), (-2, 1.5), (5, 1.5), (0, 3.5)]:
    N = 60
    levels = eigh_tridiagonal(*chain(N, eps, V), eigvals_only=True)
    inside = np.abs(levels) < W
    E, m = levels[inside], np.arange(1, N + 2)[inside]
    delta, lam = width_shift(E, V)
    dN = 1 - np.arctan2(delta, E - eps - lam) / np.pi
    miss = (N + 1) * np.arccos(-E / W) / np.pi + dN - m
    count_error = max(count_error, np.max(np.abs(miss)))
assert count_error < 1e-8

# One-spin energy from level sums at fixed number, with 0 or 1 added electron
sum_error = 0.0
for eps in (-5.0, -2.0, 5.0):
    for n0 in (0, 1):
        vals = []
        for N in (300, 600, 1200):
            full = eigh_tridiagonal(*chain(N, eps, V0), eigvals_only=True)
            M = N // 3
            vals.append(full[:M + n0].sum() - clean_levels(N)[:M].sum())
        diff = extrapolate(*vals) - n0 * EF - channel(eps, V0)["F"]
        sum_error = max(sum_error, abs(diff))
assert sum_error < 1e-4  # remainder is of third order in 1/N

# Derivative of the phase integral is the adsorbate occupation
h = 1e-4
for eps in (-4.5, -1.9, 0.4):
    slope = (channel(eps + h, V0)["F"] - channel(eps - h, V0)["F"]) / (2 * h)
    assert abs(slope - channel(eps, V0)["n"]) < 1e-6

# Self-consistent solutions and stationarity
up, dn = polarized(V0)
nr = brentq(lambda n: channel(EPS + U * n, V0)["n"] - n, 0, 1, xtol=1e-13)
for a, b in ((up, dn), (nr, nr)):
    assert abs(energy(a + h, b, V0) - energy(a - h, b, V0)) / (2 * h) < 1e-6
    assert abs(energy(a, b + h, V0) - energy(a, b - h, V0)) / (2 * h) < 1e-6
E_pol, E_res = energy(up, dn, V0), energy(nr, nr, V0)
assert E_pol < E_res
chi = -(channel(EPS + U * nr + h, V0)["n"]
        - channel(EPS + U * nr - h, V0)["n"]) / (2 * h)

# Weak coupling against second-order perturbation theory
Vw = 0.02
end_dos = lambda x: 2 * np.sqrt(W * W - x * x) / (np.pi * W * W)
second = -(quad(lambda x: end_dos(x) / (x - EPS), EF, W)[0]
           + quad(lambda x: end_dos(x) / (EPS + U - x), -W, EF)[0])
weak = energy(*polarized(Vw), Vw) / Vw**2
assert abs(weak / second - 1) < 1e-3  # remainder is of relative order V^2

# Full mean-field energy of finite chains, from the expectation value of H
sizes = (150, 300, 600)
pol_chain = [chain_hf(N, 1, 0, up, dn) for N in sizes]
res_chain = [chain_hf(N, 0.5, 0.5, nr, nr) for N in sizes]
pol_lim, res_lim = extrapolate(*pol_chain), extrapolate(*res_chain)
assert abs(pol_lim - E_pol) < 2e-4  # third order in 1/N remains
assert abs(res_lim - E_res) < 2e-4

d0 = 2 * V0**2 / W
print(f"W, E_F, V: {W:.1f}, {EF:.1f}, {V0:.1f} eV")
print(f"eps_a, U: {EPS:.1f}, {U:.1f} eV")
print(f"Delta_0 = 2V^2/W: {d0:.4f} eV")
print(f"Delta(E_F), Lambda(E_F): {width_shift(EF, V0)[0]:.4f}, "
      f"{width_shift(EF, V0)[1]:.4f} eV")
print(f"split-off below band if eps_spin < {-W + d0:.4f} eV")
for name, other in (("majority", dn), ("minority", up), ("restricted", nr)):
    eps = EPS + U * other
    c = channel(eps, V0)
    print(f"{name}: level {eps:.4f} eV, occupation {c['n']:.4f}")
    print(f"  induced states below E_F: {c['dN']:.4f}")
    print(f"  phase phi(E_F): {-np.pi * c['dN']:.4f} rad")
    if c["state"]:
        print(f"  split-off energy {c['state'][0]:.4f} eV, weight {c['Z']:.4f}")
    else:
        print("  no split-off state below the band")
    print(f"  band part {c['band']:.4f} eV, split-off part {c['extra']:.4f} eV")
    print(f"  F: {c['F']:.4f} eV")
    print(f"  principal arctan over band only, node sum: {c['naive']:.4f} eV")
    print(f"  error of that choice: {c['naive'] - c['F']:.4f} eV")
eps_r = EPS + U * nr
print(f"restricted: Re D = 0 at E = {eps_r / (1 - d0 / W):.4f} eV")
for E in (-3.5, -3.0, -2.5, -2.0):
    de, la = width_shift(E, V0)
    re = E - eps_r - la
    print(f"  E {E:.1f} eV: principal {np.arctan(de / re):.4f} rad, "
          f"phi {np.arctan2(de, re) - np.pi:.4f} rad")
print(f"restricted: U * (-dn/deps) = {U * chi:.4f} (no unit)")
print(f"reference term E_F - eps_a: {EF - EPS:.4f} eV")
print(f"U n_up n_down, polarized: {U * up * dn:.4f} eV")
print(f"U n_up n_down, restricted: {U * nr * nr:.4f} eV")
to_kj = constants.e * constants.N_A / 1000
print(f"dE polarized: {E_pol:.4f} eV = {E_pol * to_kj:.1f} kJ/mol")
print(f"dE restricted: {E_res:.4f} eV = {E_res * to_kj:.1f} kJ/mol")
for N, a, b in zip(sizes, pol_chain, res_chain):
    print(f"chain N={N}: polarized {a:.5f} eV, restricted {b:.5f} eV")
print(f"chain limit: polarized {pol_lim:.5f} eV, restricted {res_lim:.5f} eV")
print(f"phase formula: polarized {E_pol:.5f} eV, restricted {E_res:.5f} eV")
print(f"weak coupling V={Vw} eV: dE/V^2 {weak:.5f}, "
      f"second order {second:.5f} 1/eV")
print(f"largest level-count error: {count_error:.1e} (no unit)")
print(f"largest one-spin level-sum error: {sum_error:.1e} eV")
print("checks complete")
```

It prints:

```
W, E_F, V: 4.0, -2.0, 1.5 eV
eps_a, U: -5.0, 6.0 eV
Delta_0 = 2V^2/W: 1.1250 eV
Delta(E_F), Lambda(E_F): 0.9743, -0.5625 eV
split-off below band if eps_spin < -2.8750 eV
majority: level -4.6213 eV, occupation 0.9238
  induced states below E_F: 0.9055
  phase phi(E_F): -2.8446 rad
  split-off energy -5.1564 eV, weight 0.8588
  band part -1.8311 eV, split-off part -1.1564 eV
  F: -2.9874 eV
  principal arctan over band only, node sum: 0.1689 eV
  error of that choice: 3.1564 eV
minority: level 0.5425 eV, occupation 0.0631
  induced states below E_F: 0.1456
  phase phi(E_F): -0.4573 rad
  no split-off state below the band
  band part -0.1685 eV, split-off part 0.0000 eV
  F: -0.1685 eV
  principal arctan over band only, node sum: -0.1685 eV
  error of that choice: -0.0000 eV
restricted: level -1.7596 eV, occupation 0.5401
  induced states below E_F: 0.6016
  phase phi(E_F): -1.8901 rad
  no split-off state below the band
  band part -0.6781 eV, split-off part 0.0000 eV
  F: -0.6781 eV
  principal arctan over band only, node sum: -0.2334 eV
  error of that choice: 0.4447 eV
restricted: Re D = 0 at E = -2.4481 eV
  E -3.5 eV: principal -0.6243 rad, phi -0.6243 rad
  E -3.0 eV: principal -1.0810 rad, phi -1.0810 rad
  E -2.5 eV: principal -1.5283 rad, phi -1.5283 rad
  E -2.0 eV: principal 1.2515 rad, phi -1.8901 rad
restricted: U * (-dn/deps) = 2.1817 (no unit)
reference term E_F - eps_a: 3.0000 eV
U n_up n_down, polarized: 0.3498 eV
U n_up n_down, restricted: 1.7501 eV
dE polarized: -0.5058 eV = -48.8 kJ/mol
dE restricted: -0.1062 eV = -10.2 kJ/mol
chain N=150: polarized -0.50527 eV, restricted -0.09002 eV
chain N=300: polarized -0.50552 eV, restricted -0.09804 eV
chain N=600: polarized -0.50564 eV, restricted -0.10210 eV
chain limit: polarized -0.50576 eV, restricted -0.10619 eV
phase formula: polarized -0.50576 eV, restricted -0.10619 eV
weak coupling V=0.02 eV: dE/V^2 -0.20598, second order -0.20598 1/eV
largest level-count error: 1.0e-13 (no unit)
largest one-spin level-sum error: 3.1e-08 eV
checks complete
```
